# Equal Average Polarization Does Not Guarantee Equal Ferroelectric Transistor Current: verification in Python

```python
# Result under test: two equal grains of opposite polarization (+P, -P) over a
# subthreshold channel have zero mean polarization in either arrangement, yet
#   I_parallel / I_series = (N+ + N-)^2 / (4 N+ N-) = cosh^2( ln(N+/N-) / 2 ).
# N+, N-: electron sheet densities under the grains; P > 0 points to the channel.
# Stack, top to bottom: gate, ferroelectric, interlayer oxide, undoped silicon
# film, buried oxide, grounded back plane. Lengths in nm, potentials in V,
# sheet densities in cm^-2, currents in A. Potentials are counted from midgap.
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron, coo_matrix
from scipy.sparse.linalg import spsolve

q = sc.e
thick = np.array([10.0, 1.0, 7.0, 20.0])      # layer thicknesses, nm
kappa = np.array([30.0, 3.9, 11.7, 3.9])      # relative permittivities
P_net = 0.4                                   # net polarization, uC/cm2
temperature, hot = 300.0, 358.0               # K
n_i, mobility = 1e10, 200.0                   # cm^-3, cm2/Vs
grain, V_gate, V_drain = 60.0, 0.28, 0.05     # nm, V, V
V_contact = 0.56                              # source potential above midgap, V
leak_per_um = 1e-12                           # rough leakage floor, A/um
kT = sc.k * temperature / q                   # V

P_over_eps0 = P_net * 1e-2 / sc.epsilon_0 * 1e-9            # V/nm
shift = P_over_eps0 * thick[0] / kappa[0]                   # V
inv_Cg = thick[0] / kappa[0] + thick[1] / kappa[1]          # nm
inv_Cb = thick[2] / kappa[2] + thick[3] / kappa[3]          # nm
body = 1 + inv_Cg / inv_Cb
film_drop = (thick[2] / kappa[2]) / inv_Cb
Cg = sc.epsilon_0 / (inv_Cg * 1e-9) * 1e-4                  # F/cm2


def local_sheet(V_eff, kt=kT):
    """Closed-form sheet density; V_eff = gate voltage + polarization shift."""
    psi = V_eff / body
    u = film_drop * psi / kt
    return n_i * thick[2] * 1e-7 * np.exp(psi / kt) * (-np.expm1(-u) / u)


def current(sheet):
    """Current of a square channel with effective sheet density `sheet`."""
    return q * mobility * kT * sheet * -np.expm1(-V_drain / kT)


def harmonic(values):
    return 1 / np.mean(1 / np.asarray(values))


def contrast(a, b):
    return np.mean([a, b]) / harmonic([a, b])


def film_potential(sign, gate, h, ends=None):
    """Finite-volume Poisson solution; returns potential in the silicon film.
    sign: polarization sign per column; ends: source and drain potentials."""
    cells = [int(round(t / h)) for t in thick]
    eps = np.repeat(kappa, cells)
    up, down = eps[:-1], eps[1:]
    side = (up + down) / 2
    nx, nz = len(sign), len(up)
    vertical = diags([up + down, -down[:-1], -down[:-1]], [0, 1, -1])
    d = np.full(nx, 2.0)
    d[[0, -1]] = 1.0
    lateral = diags([d, -np.ones(nx - 1), -np.ones(nx - 1)], [0, 1, -1])
    A = kron(vertical, identity(nx)) + kron(diags(side), lateral)
    rhs = np.zeros((nz, nx))
    rhs[0] += up[0] * gate
    rhs[cells[0] - 1] += np.asarray(sign) * P_over_eps0 * h
    top = cells[0] + cells[1] - 1
    film = slice(top, top + cells[2] + 1)
    if ends is not None:
        extra = np.zeros((nz, nx))
        for col, value in zip((0, nx - 1), ends):
            extra[film, col] += 2 * side[film]
            rhs[film, col] += 2 * side[film] * value
        A = A + diags(extra.ravel())
    return spsolve(A.tocsc(), rhs.ravel()).reshape(nz, nx)[film]


def map_sheet(phi, h):
    return n_i * 1e-7 * trapezoid(np.exp(phi / kT), dx=h, axis=0)


def two_grains(length, h):
    n = int(round(length / h))
    return np.r_[np.ones(n), -np.ones(n)]


# Polarization shift: atomic-unit formula against the SI value
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy in eV"][0]
P_au = P_net * 1e-2 * a0**2 / q
shift_au = 4 * np.pi * P_au * thick[0] * 1e-9 / a0 / kappa[0]
assert abs(shift_au * hartree / shift - 1) < 1e-6

# Local closed forms against the Poisson solver for uniform polarization
N_plus, N_minus = local_sheet(V_gate + shift), local_sheet(V_gate - shift)
N_zero = local_sheet(V_gate)
h = 0.5
for s, N in ((1, N_plus), (-1, N_minus), (0, N_zero)):
    phi = film_potential(np.full(6, s), V_gate, h)
    assert abs(phi[0, 2] - (V_gate + s * shift) / body) < 1e-9
    assert abs(map_sheet(phi, h)[2] / N - 1) < 3e-3   # trapezoid error in depth

# Two-grain map: the mean potential is that of zero polarization
phi = film_potential(two_grains(grain, h), V_gate, h)
assert abs(phi[0].mean() - V_gate / body) < 1e-9
N_x = map_sheet(phi, h)
map_par, map_ser = N_x.mean(), harmonic(N_x)
coarse = map_sheet(film_potential(two_grains(grain, 1.0), V_gate, 1.0), 1.0)
grid_change = coarse.mean() / harmonic(coarse) / (map_par / map_ser) - 1
assert abs(grid_change) < 0.05                        # grid convergence


# Kirchhoff solution of the square channel, both grain arrangements
def network(sheet):
    n = sheet.shape[0]
    idx = np.arange(n * n).reshape(n, n)
    pairs = ((idx[:, :-1], idx[:, 1:]), (idx[:-1], idx[1:]))
    i = np.concatenate([p[0].ravel() for p in pairs])
    j = np.concatenate([p[1].ravel() for p in pairs])
    f = sheet.ravel()
    g = 2 * f[i] * f[j] / (f[i] + f[j])
    diag = np.bincount(i, g, n * n) + np.bincount(j, g, n * n)
    diag[idx[:, 0]] += 2 * sheet[:, 0]
    diag[idx[:, -1]] += 2 * sheet[:, -1]
    rhs = np.zeros(n * n)
    rhs[idx[:, 0]] = 2 * sheet[:, 0]
    k = np.arange(n * n)
    A = coo_matrix((np.r_[diag, -g, -g], (np.r_[k, i, j], np.r_[k, j, i])))
    v = spsolve(A.tocsc(), rhs)
    return np.sum(2 * sheet[:, -1] * v[idx[:, -1]])


along = np.tile(np.repeat([N_plus, N_minus], 15), (30, 1))
net_ser, net_par = network(along), network(along.T.copy())
ratio = contrast(N_plus, N_minus)
assert abs(net_par / net_ser / ratio - 1) < 1e-5
assert abs(np.cosh(0.5 * np.log(N_plus / N_minus))**2 / (net_par / net_ser) - 1) < 1e-5


# Drift-diffusion solved for the density itself, low and high drain bias
def drift_diffusion(psi, dx, vd):
    step = np.diff(psi)
    a, b = (kT - step / 2) / dx, (kT + step / 2) / dx
    left, right = np.exp(psi[0] / kT), np.exp((psi[-1] - vd) / kT)
    ab = np.zeros((3, len(psi) - 2))
    ab[0, 1:], ab[1], ab[2, :-1] = a[1:-1], -(b[1:] + a[:-1]), b[1:-1]
    rhs = np.zeros(len(psi) - 2)
    rhs[0], rhs[-1] = -b[0] * left, -a[-1] * right
    n = np.r_[left, solve_banded((1, 1), ab, rhs), right]
    f = min(int(np.argmin(psi)), len(a) - 1)
    return -(a[f] * n[f + 1] - b[f] * n[f])


x = (np.arange(len(N_x)) + 0.5) * h
fine = np.linspace(x[0], x[-1], 4001)
psi_fine = CubicSpline(x, kT * np.log(N_x))(fine)
dd_error = 0.0
for psi in (psi_fine, psi_fine[::-1]):
    for vd in (0.05, 0.5):
        law = kT * -np.expm1(-vd / kT) / trapezoid(np.exp(-psi / kT), fine)
        found = drift_diffusion(psi, fine[1] - fine[0], vd)
        dd_error = max(dd_error, abs(found / law - 1))
assert dd_error < 2e-3


# Threshold voltages at constant current, with and without mobile charge
def screened_sheet(V_eff):
    f = lambda v: v + q * local_sheet(v) / Cg - V_eff
    return local_sheet(brentq(f, -2.0123, V_eff, xtol=1e-13))


I_crit = 1e-9


def threshold(effective):
    return brentq(lambda v: np.log(current(effective(v)) / I_crit), 0.1601, 0.9)


vt_plus = threshold(lambda v: local_sheet(v + shift))
vt_minus = threshold(lambda v: local_sheet(v - shift))
vt_par = threshold(lambda v: (local_sheet(v + shift) + local_sheet(v - shift)) / 2)
vt_ser = threshold(lambda v: harmonic([local_sheet(v + shift), local_sheet(v - shift)]))
vt_ser_scr = threshold(
    lambda v: harmonic([screened_sheet(v + shift), screened_sheet(v - shift)]))
v0, dv = vt_plus + shift, 1e-4
swing = 2 * dv / np.log10(local_sheet(v0 + dv) / local_sheet(v0 - dv))
assert abs(vt_minus - vt_plus - 2 * shift) < 1e-8
assert abs(vt_par - vt_plus - swing * np.log10(2)) < 5e-4
assert abs(vt_minus - vt_ser - swing * np.log10(2)) < 5e-4

# Smaller grains: lateral smoothing makes the averaging claim nearly true
sizes = [5.0, 10.0, 20.0, 30.0, 60.0]
size_ratio = []
for g in sizes:
    N_g = map_sheet(film_potential(two_grains(g, h), V_gate, h), h)
    size_ratio.append(N_g.mean() / harmonic(N_g))
assert np.all(np.diff(size_ratio) > 0) and size_ratio[0] < 1.3
assert 1 < size_ratio[-1] < ratio

# Source and drain fields reaching into the channel
ends = (V_contact, V_contact + V_drain)
pattern = two_grains(grain, h)
with_ends = [harmonic(map_sheet(film_potential(p, V_gate, h, ends), h))
             for p in (np.ones_like(pattern), -np.ones_like(pattern),
                       pattern, -pattern)]
ends_par = np.mean(with_ends[:2])
ends_ratio = [ends_par / with_ends[2], ends_par / with_ends[3]]
assert min(ends_ratio) > 10

# Quantum confinement in the film: subband sums for the silicon valleys
hb2m = sc.hbar**2 / (2 * sc.m_e) / q * 1e18                 # eV nm^2


def subband_sum(V_eff):
    n = 300
    dz = thick[2] / (n + 1)
    z = dz * np.arange(1, n + 1)
    energy = -V_eff / body * (1 - film_drop * z / thick[2])
    total = 0.0
    for valleys, m_z, m_dos in ((2, 0.92, 0.19), (4, 0.19, np.sqrt(0.92 * 0.19))):
        t = hb2m / m_z / dz**2
        levels = eigh_tridiagonal(energy + 2 * t, np.full(n - 1, -t),
                                  eigvals_only=True)
        total += valleys * m_dos * np.exp(-levels / kT).sum()
    return total


ratio_quantum = contrast(subband_sum(V_gate + shift), subband_sum(V_gate - shift))
assert 0.5 < ratio_quantum / ratio < 2

# Remaining sizes
kT_hot = sc.k * hot / q
ratio_hot = contrast(local_sheet(V_gate + shift, kT_hot),
                     local_sheet(V_gate - shift, kT_hot))
I_par, I_ser = current((N_plus + N_minus) / 2), current(harmonic([N_plus, N_minus]))
floor = leak_per_um * 2 * grain * 1e-3
psi_p, psi_m = (V_gate + shift) / body, (V_gate - shift) / body
wkb = 2 * np.sqrt(0.19 * (psi_p - psi_m) / hb2m) * grain
D_p, D_m = psi_p / inv_Cb, psi_m / inv_Cb                   # D/eps0, V/nm
field_fe = max(abs(D_p - P_over_eps0), abs(D_m + P_over_eps0)) / kappa[0] * 10
field_il = max(abs(D_p), abs(D_m)) / kappa[1] * 10          # MV/cm
fresh_window = 1.2
N_fresh = local_sheet(V_gate + shift - fresh_window)
fresh_ratio = contrast(N_plus, N_fresh)
fresh_ser = current(harmonic([N_plus, N_fresh]))
fresh_seen = (current((N_plus + N_fresh) / 2) + floor) / (fresh_ser + floor)

print("Layers FE, oxide, Si, buried oxide (nm):", *thick)
print("Relative permittivities, same order:", *kappa)
print(f"Net polarization: {P_net} uC/cm2; temperature: {temperature:.0f} K")
print(f"Midgap density n_i: {n_i:.1e} cm^-3; mobility: {mobility:.0f} cm2/Vs")
print(f"Grain length: {grain:.0f} nm; channel length = width: {2*grain:.0f} nm")
print(f"Gate voltage: {V_gate} V; drain voltage: {V_drain} V")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Gate-voltage shift s: {shift:.4f} V; window 2s: {2*shift:.4f} V")
print(f"Body factor m: {body:.4f}; film drop fraction r: {film_drop:.4f}")
print(f"Surface potential, +P: {psi_p:.4f} V; -P: {psi_m:.4f} V")
print(f"Surface potential, P=0: {V_gate/body:.4f} V")
print(f"Sheet density N+: {N_plus:.3e} cm^-2; N-: {N_minus:.3e} cm^-2")
print(f"Current, uniform +P: {current(N_plus):.3e} A")
print(f"Current, uniform -P: {current(N_minus):.3e} A")
print(f"Current, uniform P=0: {current(N_zero):.3e} A")
print(f"Current, grains in parallel: {I_par:.3e} A")
print(f"Current, grains in series: {I_ser:.3e} A")
print(f"Ratio parallel/series, local model: {ratio:.4g}")
print(f"Ratio from Kirchhoff network: {net_par/net_ser:.4g}")
print(f"Ratio from cosh^2(s/(m kT)): {np.cosh(shift/(body*kT))**2:.4g}")
print(f"Largest drift-diffusion deviation, 0.05 and 0.5 V: {dd_error:.1e}")
print(f"Threshold criterion: {I_crit:.0e} A; swing S: {swing*1e3:.2f} mV/decade")
print(f"Threshold, uniform +P: {vt_plus:.4f} V; uniform -P: {vt_minus:.4f} V")
print(f"Threshold, parallel: {vt_par:.4f} V; series: {vt_ser:.4f} V")
print(f"Series threshold with mobile charge: {vt_ser_scr:.4f} V")
print(f"Map: parallel {current(map_par):.3e} A; series {current(map_ser):.3e} A")
print(f"Map: ratio {map_par/map_ser:.4g}; change on 1 nm grid {grid_change*100:.2f} %")
for g, r_g in zip(sizes, size_ratio):
    print(f"Map ratio for {g:.0f} nm grains: {r_g:.4g}")
print(f"Contact potential above midgap: {V_contact} V")
print(f"Ratio with contact fields, +P at source: {ends_ratio[0]:.4g}")
print(f"Ratio with contact fields, -P at source: {ends_ratio[1]:.4g}")
print("  (parallel strips here without smoothing across the width)")
print(f"Screened N+ / unscreened N+: {screened_sheet(V_gate+shift)/N_plus:.4f}")
print(f"Ratio with quantum confinement: {ratio_quantum:.4g}")
print(f"Ratio at {hot:.0f} K: {ratio_hot:.4g}")
print(f"Rough leakage floor: {floor:.2e} A")
print(f"Ratio with leakage added: {(I_par+floor)/(I_ser+floor):.4g}")
print(f"Tunnelling exponent through -P grain: {wkb:.1f}")
print(f"Thermal exponent over the same barrier: {(psi_p-psi_m)/kT:.1f}")
print(f"Largest ferroelectric field far from grain edges: {field_fe:.3f} MV/cm")
print(f"Largest interlayer field far from grain edges: {field_il:.3f} MV/cm")
print(f"Fresh device, window {fresh_window} V, same +P grain density:")
print(f"  log10 of local ratio (holes neglected, beyond model range): {np.log10(fresh_ratio):.2f}")
print(f"  series current (also beyond model range): {fresh_ser:.1e} A; ratio with leakage: {fresh_seen:.3g}")
print("all good")
```

It prints:

```
Layers FE, oxide, Si, buried oxide (nm): 10.0 1.0 7.0 20.0
Relative permittivities, same order: 30.0 3.9 11.7 3.9
Net polarization: 0.4 uC/cm2; temperature: 300 K
Midgap density n_i: 1.0e+10 cm^-3; mobility: 200 cm2/Vs
Grain length: 60 nm; channel length = width: 120 nm
Gate voltage: 0.28 V; drain voltage: 0.05 V
Thermal energy kT: 0.02585 eV
Gate-voltage shift s: 0.1506 V; window 2s: 0.3012 V
Body factor m: 1.1030; film drop fraction r: 0.1045
Surface potential, +P: 0.3904 V; -P: 0.1173 V
Surface potential, P=0: 0.2539 V
Sheet density N+: 1.273e+10 cm^-2; N-: 5.215e+05 cm^-2
Current, uniform +P: 9.021e-09 A
Current, uniform -P: 3.695e-13 A
Current, uniform P=0: 5.705e-11 A
Current, grains in parallel: 4.511e-09 A
Current, grains in series: 7.390e-13 A
Ratio parallel/series, local model: 6103
Ratio from Kirchhoff network: 6103
Ratio from cosh^2(s/(m kT)): 9662
Largest drift-diffusion deviation, 0.05 and 0.5 V: 6.8e-05
Threshold criterion: 1e-09 A; swing S: 68.46 mV/decade
Threshold, uniform +P: 0.2147 V; uniform -P: 0.5158 V
Threshold, parallel: 0.2353 V; series: 0.4952 V
Series threshold with mobile charge: 0.4953 V
Map: parallel 2.860e-09 A; series 1.176e-12 A
Map: ratio 2432; change on 1 nm grid 0.31 %
Map ratio for 5 nm grains: 1.119
Map ratio for 10 nm grains: 3.65
Map ratio for 20 nm grains: 98.45
Map ratio for 30 nm grains: 557.6
Map ratio for 60 nm grains: 2432
Contact potential above midgap: 0.56 V
Ratio with contact fields, +P at source: 1755
Ratio with contact fields, -P at source: 1872
  (parallel strips here without smoothing across the width)
Screened N+ / unscreened N+: 0.9571
Ratio with quantum confinement: 5742
Ratio at 358 K: 1174
Rough leakage floor: 1.20e-13 A
Ratio with leakage added: 5251
Tunnelling exponent through -P grain: 140.0
Thermal exponent over the same barrier: 10.6
Largest ferroelectric field far from grain edges: 0.157 MV/cm
Largest interlayer field far from grain edges: 0.175 MV/cm
Fresh device, window 1.2 V, same +P grain density:
  log10 of local ratio (holes neglected, beyond model range): 16.63
  series current (also beyond model range): 1.1e-25 A; ratio with leakage: 3.76e+04
all good
```
